# Mixed second-derivative functionals are stationary, not minimum principles: verification in Python

```python
# Result under test: for H = H0 + a*A + b*B and trial responses x, y
# orthogonal to the reference state |0>, the functional
#   F_ab[x,y] = 2 Re( <x|K|y> + <x|B|0> + <y|A|0> ),  K = H0 - E0,
# differs from d2E/da db by exactly 2 Re <dx|K|dy>, where dx, dy are the
# errors of x, y. Diagonal errors are >= 0 for a ground state; mixed errors
# have either sign. A self-consistent ring model tests the same claim with
# an interaction kernel. a, b are dimensionless; energies are in eV.
import numpy as np
from scipy.constants import e as joule_per_eV

levels = np.array([0.0, 2.0, 4.0])
A = np.array([[0.2, 1.0, 1.0], [1.0, 0.3, 0.5], [1.0, 0.5, -0.4]])
B = np.array([[-0.1, 1.0, -1.0], [1.0, 0.2, 0.4], [-1.0, 0.4, 0.6]])


def show(label, value, unit="eV"):
    print(f"{label}: {round(float(value), 5) + 0.0:.4f} {unit}")


def second_derivative(f, i, j):
    """Central difference with one Richardson step."""
    def central(h):
        total = 0.0
        for s in (1, -1):
            for t in (1, -1):
                p = np.zeros(2)
                p[i] += s * h
                p[j] += t * h
                total += s * t * f(p[0], p[1])
        return total / (4 * h * h)
    return (4 * central(2e-3) - central(4e-3)) / 3


def hessian(f):
    aa, ab, bb = [second_derivative(f, *ij) for ij in ((0, 0), (0, 1), (1, 1))]
    return np.array([[aa, ab], [ab, bb]])


def true_hessian(A, B, ref=0):
    return hessian(lambda a, b: np.linalg.eigvalsh(
        np.diag(levels) + a * A + b * B)[ref])


def trial_hessian(A, B, x, y, ref=0, z=0.0):
    """Second derivatives of the Rayleigh quotient of |0>+a x+b y+a b z."""
    def quotient(a, b):
        state = np.eye(3)[ref] + a * x + b * y + a * b * z
        H = np.diag(levels) + a * A + b * B
        return (np.vdot(state, H @ state) / np.vdot(state, state)).real
    return hessian(quotient)


def functional(A, B, x, y, ref=0):
    K = np.diag(levels - levels[ref])
    return 2 * (np.vdot(x, K @ y) + np.vdot(x, B[:, ref])
                + np.vdot(y, A[:, ref])).real


def functional_matrix(A, B, x, y, ref=0):
    ab = functional(A, B, x, y, ref)
    return np.array([[functional(A, A, x, x, ref), ab],
                     [ab, functional(B, B, y, y, ref)]])


def response(V, ref=0, omit=None):
    x = np.zeros(3, dtype=V.dtype)
    for k in range(3):
        if k != ref and k != omit:
            x[k] = -V[k, ref] / (levels[k] - levels[ref])
    return x


# Random complex perturbations and trials
rng = np.random.default_rng(7)


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


n_trials, n_negative, smallest_diagonal = 200, 0, np.inf
K0 = np.diag(levels)
for _ in range(n_trials):
    G1, G2 = 0.2 * random_complex(3, 3), 0.2 * random_complex(3, 3)
    V, W = G1 + G1.conj().T, G2 + G2.conj().T
    dx, dy, z = 0.3 * random_complex(3), 0.3 * random_complex(3), random_complex(3)
    dx[0] = dy[0] = 0.0
    x, y = response(V) + dx, response(W) + dy
    numeric = trial_hessian(V, W, x, y, z=z)
    assert np.allclose(numeric, functional_matrix(V, W, x, y), atol=1e-5)
    error = numeric - true_hessian(V, W)
    assert abs(error[0, 1] - 2 * np.vdot(dx, K0 @ dy).real) < 1e-5
    assert abs(error[0, 0] - 2 * np.vdot(dx, K0 @ dx).real) < 1e-5
    assert np.linalg.eigvalsh(error)[0] > -1e-5
    assert error[0, 1]**2 <= error[0, 0] * error[1, 1] + 1e-5
    n_negative += int(error[0, 1] < -1e-5)
    smallest_diagonal = min(smallest_diagonal, error[0, 0], error[1, 1])
assert 0 < n_negative < n_trials and smallest_diagonal > 0
print("Random trials:", n_trials, " negative mixed errors:", n_negative)
show("Smallest diagonal error in random trials", smallest_diagonal)

# Three-level example: truncated responses
print("Levels (eV):", levels)
print("Couplings of ground level to levels 1,2 by A (eV):", A[1:, 0])
print("Couplings of ground level to levels 1,2 by B (eV):", B[1:, 0])
xa, yb = response(A), response(B)
print("Exact response to a on levels 1,2 (dimensionless):", xa[1:])
print("Exact response to b on levels 1,2 (dimensionless):", yb[1:])
exact = true_hessian(A, B)
assert np.allclose(exact, functional_matrix(A, B, xa, yb), atol=1e-6)
show("Exact d2E/da2", exact[0, 0])
show("Exact d2E/db2", exact[1, 1])
show("Exact d2E/da db", exact[0, 1])
print(f"Exact d2E/da db in joule: {exact[0, 1] * joule_per_eV:.4e} J")
exact_eigs = np.linalg.eigvalsh(exact)
print("Exact Hessian eigenvalues (eV):", np.round(exact_eigs, 4) + 0.0)
mixed_errors = []
for omit in (2, 1):
    trial = trial_hessian(A, B, response(A, omit=omit), response(B, omit=omit))
    error = trial - exact
    eigs = np.linalg.eigvalsh(trial)
    assert error[0, 0] > 0 and error[1, 1] > 0
    assert np.all(eigs >= exact_eigs - 1e-6)
    mixed_errors.append(error[0, 1])
    show(f"Level {omit} omitted, trial d2E/da2", trial[0, 0])
    show(f"Level {omit} omitted, error of d2E/da2", error[0, 0])
    show(f"Level {omit} omitted, error of d2E/db2", error[1, 1])
    show(f"Level {omit} omitted, trial d2E/da db", trial[0, 1])
    show(f"Level {omit} omitted, error of d2E/da db", error[0, 1])
    print(f"Level {omit} omitted, Hessian eigenvalues (eV):",
          np.round(eigs, 4) + 0.0)
assert mixed_errors[0] < 0 < mixed_errors[1]

# Controlled response errors of size eta
unit1, unit2 = np.eye(3)[1], np.eye(3)[2]
stationary_errors, one_sided_errors = [], []
for eta in (0.1, 0.05):
    x = xa + eta * unit1
    plus, minus, crossed = [
        trial_hessian(A, B, x, yb + eta * d)[0, 1] - exact[0, 1]
        for d in (unit1, -unit1, unit2)]
    one_sided = 2 * np.dot(x, B[:, 0]) - exact[0, 1]
    assert plus > 0 > minus and abs(crossed) < 1e-6
    stationary_errors.append(plus)
    one_sided_errors.append(one_sided)
    show(f"eta={eta}: mixed error, dx=dy=eta on level 1", plus)
    show(f"eta={eta}: mixed error, dx=-dy=eta on level 1", minus)
    show(f"eta={eta}: mixed error, dx on level 1, dy on level 2", crossed)
    show(f"eta={eta}: error of one-sided formula 2<x|B|0>", one_sided)
assert abs(stationary_errors[0] / stationary_errors[1] - 4) < 1e-3
assert abs(one_sided_errors[0] / one_sided_errors[1] - 2) < 1e-3

# Diagonal derivative with two different trials in its two slots
split = trial_hessian(A, A, xa + 0.1 * unit1, xa - 0.1 * unit1)[0, 1] - exact[0, 0]
assert split < -1e-3
show("d2E/da2 error, unequal slots dx=+0.1,-0.1 on level 1", split)

# Excited reference: the middle level
excited = true_hessian(A, B, ref=1)[0, 0]
show("Middle level as reference, exact d2E/da2", excited)
excited_errors = []
for omit in (0, 2):
    trial = trial_hessian(A, B, response(A, 1, omit), response(B, 1, omit), ref=1)
    excited_errors.append(trial[0, 0] - excited)
    show(f"Middle level, level {omit} omitted, error of d2E/da2", excited_errors[-1])
assert excited_errors[0] < 0 < excited_errors[1]

# Ring of three sites, two electrons in one real orbital phi, n = 2 phi^2,
# energy = 2 phi.h.phi + (g/2) sum n^2; a and b scale potentials of 1 eV
# on the first and second site.
hopping = 1.0
h_ring = -hopping * (np.ones((3, 3)) - np.eye(3))
site_a, site_b = np.diag([1.0, 0.0, 0.0]), np.diag([0.0, 1.0, 0.0])
phi0 = np.ones(3) / np.sqrt(3)
Q = np.eye(3) - np.outer(phi0, phi0)


def ring_energy(phi, a, b, g):
    h = h_ring + a * site_a + b * site_b
    return 2 * phi @ h @ phi + 0.5 * g * np.sum((2 * phi**2)**2)


def stationary_energy(a, b, g):
    """Newton solution of the self-consistent orbital equation near phi0."""
    h = h_ring + a * site_a + b * site_b
    phi = phi0.copy()
    eps = phi @ (h + np.diag(2 * g * phi**2)) @ phi
    for _ in range(12):
        residual = np.append(h @ phi + 2 * g * phi**3 - eps * phi,
                             phi @ phi - 1)
        jacobian = np.zeros((4, 4))
        jacobian[:3, :3] = h + np.diag(6 * g * phi**2) - eps * np.eye(3)
        jacobian[:3, 3] = -phi
        jacobian[3, :3] = 2 * phi
        step = np.linalg.solve(jacobian, -residual)
        phi, eps = phi + step[:3], eps + step[3]
    assert np.max(np.abs(residual)) < 1e-12
    return ring_energy(phi, a, b, g)


show("Ring: hopping", hopping)
ring_diagonal, ring_mixed = [], []
for g in (1.5, -3.0):
    h_ks = h_ring + np.diag(2 * g * phi0**2)
    orbital_levels = np.linalg.eigvalsh(h_ks)
    eps0 = phi0 @ h_ks @ phi0
    assert abs(eps0 - orbital_levels[0]) < 1e-12
    gap = orbital_levels[1] - orbital_levels[0]
    bare = Q @ (h_ks - eps0 * np.eye(3)) @ Q
    M = bare + Q @ np.diag(4 * g * phi0**2) @ Q
    u = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
    full_x, full_y = [-np.linalg.pinv(M, rcond=1e-10) @ Q @ v @ phi0
                      for v in (site_a, site_b)]
    bare_x, bare_y = [-np.linalg.pinv(bare, rcond=1e-10) @ Q @ v @ phi0
                      for v in (site_a, site_b)]

    def trial_energy(a, b):
        phi = phi0 + a * bare_x + b * bare_y
        return ring_energy(phi / np.linalg.norm(phi), a, b, g)

    reference = hessian(lambda a, b: stationary_energy(a, b, g))
    error = hessian(trial_energy) - reference
    dx, dy = bare_x - full_x, bare_y - full_y
    assert abs(error[0, 0] - 4 * dx @ M @ dx) < 1e-5
    assert abs(error[0, 1] - 4 * dx @ M @ dy) < 1e-5
    ring_diagonal.append(error[0, 0])
    ring_mixed.append(error[0, 1])
    show(f"Ring g={g} eV: orbital gap", gap)
    show(f"Ring g={g} eV: eigenvalue of M", u @ M @ u)
    show(f"Ring g={g} eV: stationary d2E/da2", reference[0, 0])
    show(f"Ring g={g} eV: stationary d2E/da db", reference[0, 1])
    show(f"Ring g={g} eV: d2E/da2 error, kernel neglected in trial", error[0, 0])
    show(f"Ring g={g} eV: d2E/da db error, same trial", error[0, 1])
    assert gap > 0
assert ring_diagonal[0] > 0 > ring_diagonal[1]
assert ring_mixed[0] < 0

print("all good")
```

It prints:

```
Random trials: 200  negative mixed errors: 97
Smallest diagonal error in random trials: 0.0467 eV
Levels (eV): [0. 2. 4.]
Couplings of ground level to levels 1,2 by A (eV): [1. 1.]
Couplings of ground level to levels 1,2 by B (eV): [ 1. -1.]
Exact response to a on levels 1,2 (dimensionless): [-0.5  -0.25]
Exact response to b on levels 1,2 (dimensionless): [-0.5   0.25]
Exact d2E/da2: -1.5000 eV
Exact d2E/db2: -1.5000 eV
Exact d2E/da db: -0.5000 eV
Exact d2E/da db in joule: -8.0109e-20 J
Exact Hessian eigenvalues (eV): [-2. -1.]
Level 2 omitted, trial d2E/da2: -1.0000 eV
Level 2 omitted, error of d2E/da2: 0.5000 eV
Level 2 omitted, error of d2E/db2: 0.5000 eV
Level 2 omitted, trial d2E/da db: -1.0000 eV
Level 2 omitted, error of d2E/da db: -0.5000 eV
Level 2 omitted, Hessian eigenvalues (eV): [-2.  0.]
Level 1 omitted, trial d2E/da2: -0.5000 eV
Level 1 omitted, error of d2E/da2: 1.0000 eV
Level 1 omitted, error of d2E/db2: 1.0000 eV
Level 1 omitted, trial d2E/da db: 0.5000 eV
Level 1 omitted, error of d2E/da db: 1.0000 eV
Level 1 omitted, Hessian eigenvalues (eV): [-1.  0.]
eta=0.1: mixed error, dx=dy=eta on level 1: 0.0400 eV
eta=0.1: mixed error, dx=-dy=eta on level 1: -0.0400 eV
eta=0.1: mixed error, dx on level 1, dy on level 2: 0.0000 eV
eta=0.1: error of one-sided formula 2<x|B|0>: 0.2000 eV
eta=0.05: mixed error, dx=dy=eta on level 1: 0.0100 eV
eta=0.05: mixed error, dx=-dy=eta on level 1: -0.0100 eV
eta=0.05: mixed error, dx on level 1, dy on level 2: 0.0000 eV
eta=0.05: error of one-sided formula 2<x|B|0>: 0.1000 eV
d2E/da2 error, unequal slots dx=+0.1,-0.1 on level 1: -0.0400 eV
Middle level as reference, exact d2E/da2: 0.7500 eV
Middle level, level 0 omitted, error of d2E/da2: -1.0000 eV
Middle level, level 2 omitted, error of d2E/da2: 0.2500 eV
Ring: hopping: 1.0000 eV
Ring g=1.5 eV: orbital gap: 3.0000 eV
Ring g=1.5 eV: eigenvalue of M: 5.0000 eV
Ring g=1.5 eV: stationary d2E/da2: -0.1778 eV
Ring g=1.5 eV: stationary d2E/da db: 0.0889 eV
Ring g=1.5 eV: d2E/da2 error, kernel neglected in trial: 0.0790 eV
Ring g=1.5 eV: d2E/da db error, same trial: -0.0395 eV
Ring g=-3.0 eV: orbital gap: 3.0000 eV
Ring g=-3.0 eV: eigenvalue of M: -1.0000 eV
Ring g=-3.0 eV: stationary d2E/da2: 0.8889 eV
Ring g=-3.0 eV: stationary d2E/da db: -0.4444 eV
Ring g=-3.0 eV: d2E/da2 error, kernel neglected in trial: -1.5802 eV
Ring g=-3.0 eV: d2E/da db error, same trial: 0.7901 eV
all good
```
